**Carrier saturation by an amphoteric dopant: numerical tests**

The program tests that the electron density $n$ tends to $n_s$ as the total doping $N$ grows, when the acceptor-to-donor ratio is $(n/n_s)^2$. Here $n_s$ is the density at which both sites are equally filled, and $E_s$ is the corresponding Fermi level. An explicit partition sum over site occupations, electrons and holes agrees with the solved neutrality formula to within $6\times10^{-4}$ in $n$, relative to the formula, for n-type and p-type cases. Further assertions cover the low- and high-doping expansions, the square-root pressure law, the degenerate limit, the unchanged limit with neutral pairs, the screening energy and the contact formulas. For rough silicon-doped GaAs parameters at 850 K, $n_s=4.11\times10^{18}$ cm$^{-3}$, and $n$ reaches $3.95\times10^{18}$ cm$^{-3}$ at $N=10^{20}$ cm$^{-3}$. With $E_s$ held fixed, Fermi statistics, nonparabolicity and upper valleys together change the saturated density to $5.33\times10^{18}$ cm$^{-3}$ when the L and X valleys keep their room-temperature offsets. Offsets suited to 850 K, with the other parameters unchanged, give about $6.5\times10^{18}$ cm$^{-3}$. The output also shows that strong screening by mobile dopants lies beyond the linear estimate.

## Numerical verification

```python
# RESULT UNDER TEST: an amphoteric dopant with acceptor/donor ratio (n/n_s)^2
# gives a carrier density n that tends to n_s when the total doping N grows:
#     n - ni^2/n = N (n_s^2 - n^2)/(n_s^2 + n^2).
# n: electrons, ni: intrinsic density, n_s: density at which both sites are
# equally filled, E_s: Fermi level at that point. Assumed: site equilibrium,
# fixed host chemical potentials, full ionization, dilute dopants, Boltzmann carriers.
# Example units: eV, nm, K, cm^-3 (1 nm^-3 = 1e21 cm^-3).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

KB = sc.k / sc.e                                        # eV/K
HB2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18           # hbar^2/2m, eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # e^2/4 pi eps0, eV nm


def solve_n(total, n_s, n_i):
    """Electron density from neutrality with the square-law site ratio."""
    def excess(n):
        return n - n_i**2 / n - total * (n_s**2 - n**2) / (n_s**2 + n**2)
    return brentq(excess, min(n_i, n_s), max(n_i, n_s))


# --- Test: explicit partition sum, energies in kT, densities as counts ---
def partition_means(total, e_don, e_acc, mu_cat, mu_an, n_c, n_v, gap):
    sites = 1e7
    n = np.arange(1201.0)[:, None]
    p = np.arange(1201.0)[None, :]
    don = (total + n - p) / 2
    acc = total - don
    allowed = (don >= 0) & (acc >= 0) & (np.mod(total + n - p, 2) == 0)
    d = np.clip(don, 0, total)
    a = np.clip(acc, 0, total)

    def ln_choose(k):
        return gammaln(sites + 1) - gammaln(k + 1) - gammaln(sites - k + 1)
    lnw = (ln_choose(d) + ln_choose(a) - d * (e_don + mu_cat)
           - a * (e_acc + mu_an) + n * np.log(n_c) - gammaln(n + 1)
           + p * (np.log(n_v) - gap) - gammaln(p + 1))
    lnw = np.where(allowed, lnw, -np.inf)
    w = np.exp(lnw - lnw.max())
    w /= w.sum()
    return (w * n).sum(), (w * a).sum() / (w * d).sum()


worst_n = worst_ratio = 0.0
for shift in (0.0, -1.2):                # anion-rich, then cation-rich host
    mu_an, mu_cat = -0.2 + shift, -0.5 - shift
    e_don, e_acc, n_c, n_v, gap = 0.4, 1.1, 400.0, 900.0, 1.2
    n_s = n_c * np.exp(0.5 * (e_acc - e_don + mu_an - mu_cat))
    n_i = np.sqrt(n_c * n_v * np.exp(-gap))
    for total in (500, 5000):
        n_sum, ratio_sum = partition_means(total, e_don, e_acc, mu_cat,
                                           mu_an, n_c, n_v, gap)
        n_formula = solve_n(total, n_s, n_i)
        worst_n = max(worst_n, abs(n_sum / n_formula - 1))
        worst_ratio = max(worst_ratio,
                          abs(ratio_sum / (n_formula / n_s)**2 - 1))
# finite counts of a few hundred particles leave errors of order 1/count
assert worst_n < 5e-3 and worst_ratio < 1e-2

# --- Test: approach to saturation and low-doping law (n_s = 1) ---
for n_i in (0.5, 1.5):                   # n-type and p-type saturation
    left = [abs(solve_n(t, 1.0, n_i) - (1 - (1 - n_i**2) / t))
            for t in (400.0, 800.0)]
    assert 3.8 < left[0] / left[1] < 4.2          # remainder is second order
low = 0.05
assert abs(solve_n(low, 1.0, 1e-9) / low - 1 + 2 * low**2) < 12 * low**4


# --- Test: diatomic vapour, Boltzmann n_s follows the square root of pressure ---
def mu_molecule(count):                  # ideal gas, fixed volume, in kT
    return -(gammaln(count + 1) - gammaln(count + 2))


mu_atom_change = 0.5 * (mu_molecule(1e6) - mu_molecule(1e5))
pressure_factor = np.exp(mu_atom_change)
assert abs(pressure_factor / np.sqrt(10) - 1) < 1e-4


# --- Example: Si in GaAs, rough typical parameters ---
T_GROW, T_USE = 850.0, 300.0
M_E, M_H, GAP, EPS = 0.067, 0.5, 1.15, 12.9
E_S = 0.05                               # above band edge, chosen
LATTICE = 0.565
BARRIER = 0.8
kt, kt_use = KB * T_GROW, KB * T_USE
site_density = 4 / LATTICE**3 * 1e21


def band_density(mass, temp_ev):
    return 2 * (mass * temp_ev / (4 * np.pi * HB2))**1.5 * 1e21


def fermi_density(mu, temp_ev, mass=M_E, bottom=0.0, alpha=0.0):
    """Electrons per cm^3 from a k-space integral over one band."""
    k_top = np.sqrt(80 * temp_ev * mass / HB2)

    def integrand(k):
        g = HB2 * k * k / mass
        energy = 2 * g / (1 + np.sqrt(1 + 4 * alpha * g))
        return k * k / np.pi**2 / (1 + np.exp((energy + bottom - mu) / temp_ev))
    return quad(integrand, 0, k_top, epsabs=0, epsrel=1e-9, limit=200)[0] * 1e21


def all_valleys(mu):
    return (fermi_density(mu, kt, alpha=0.6)
            + fermi_density(mu, kt, mass=0.56, bottom=0.29)
            + fermi_density(mu, kt, mass=0.85, bottom=0.48))


def gamma_only(mu):
    return fermi_density(mu, kt)


N_C, N_V = band_density(M_E, kt), band_density(M_H, kt)
dilute_mu = -12 * kt
assert abs(gamma_only(dilute_mu) / (N_C * np.exp(-12)) - 1) < 1e-4
n_i = np.sqrt(N_C * N_V * np.exp(-GAP / kt))
n_s = N_C * np.exp(E_S / kt)
p_s = n_i**2 / n_s
doping = [1e17, 1e18, 1e19, 1e20]
carriers = [solve_n(t, n_s, n_i) for t in doping]
assert all(np.diff(carriers) > 0) and carriers[-1] < n_s
net = carriers[-1] - n_i**2 / carriers[-1]


# --- Degenerate carriers: the limit is the density at E_s ---
def solve_fermi(total, density):
    def excess(mu):
        r = np.exp(2 * (mu - E_S) / kt)
        return density(mu) - total * (1 - r) / (1 + r)
    mu = brentq(excess, E_S - 0.6, E_S, xtol=1e-13)
    return density(mu)


def exponent(density):                   # d ln(ratio) / d ln n at E_s
    h = 1e-3
    return (4 * h / kt) / np.log(density(E_S + h) / density(E_S - h))


n_s_fd, n_s_all = gamma_only(E_S), all_valleys(E_S)
assert abs(solve_fermi(1e23, gamma_only) / n_s_fd - 1) < 1e-3
assert exponent(gamma_only) > 2.1        # square law fails when degenerate
n_all_top = solve_fermi(doping[-1], all_valleys)

# --- Neutral nearest-neighbour pairs, binding estimate without ionic screening ---
bond = np.sqrt(3) / 4 * LATTICE
pair_energy = COUL / (EPS * bond)
pair_constant = 4 / site_density * np.exp(pair_energy / kt)


def paired_state(total):
    def parts(n):
        r = (n / n_s)**2
        don = (n - n_i**2 / n) / (1 - r)
        return don * (1 + r), 2 * pair_constant * don * don * r
    n = brentq(lambda x: np.log(sum(parts(x)) / total),
               n_i * (1 + 1e-9), n_s * (1 - 1e-12))
    return n, parts(n)[1] / total


n_pair, pair_share = paired_state(doping[-1])
assert n_pair < carriers[-1]
assert abs(paired_state(1e26)[0] / n_s - 1) < 1e-3      # same limit


# --- Screening: energy lowering, electron as a classical point charge ---
def screening(charges):
    length = np.sqrt(EPS * kt / (4 * np.pi * COUL * charges * 1e-21))
    return length, COUL / (2 * EPS * length)


len_car, low_car = screening(n_s)
len_all, low_all = screening(n_s + doping[-1])
cloud = quad(lambda x: np.exp(-x), 0, 50)[0] * COUL / (EPS * len_car)
charging = quad(lambda q: q * cloud, 0, 1)[0]
assert abs(charging / low_car - 1) < 1e-8


# --- Contact at 300 K ---
def contact(density):
    curv = 4 * np.pi * COUL * density * 1e-21 / EPS     # eV/nm^2
    width = np.sqrt(2 * BARRIER / curv)
    e00 = 0.5 * np.sqrt(2 * HB2 / M_E * curv)

    def band(x):                         # Poisson: integrate the charge
        return quad(lambda y: (y - x) * curv, x, width)[0]
    wkb = 2 * quad(lambda x: np.sqrt(M_E * max(band(x), 0) / HB2), 0, width)[0]
    assert abs(band(0) / BARRIER - 1) < 1e-8
    assert abs(wkb / (BARRIER / e00) - 1) < 1e-6
    return width, e00, curv * width


w_sat, e00_sat, field = contact(net)
w_full, e00_full, _ = contact(doping[-1])
image = np.sqrt(COUL * field / EPS)
x_peak = np.sqrt(COUL / (4 * EPS * field))
peak = minimize_scalar(lambda x: COUL / (4 * EPS * x) + field * x,
                       bounds=(x_peak / 20, x_peak * 20), method="bounded")
assert abs(peak.fun / image - 1) < 1e-6
mu_use = brentq(lambda m: fermi_density(m, kt_use) / net - 1, -0.3, 0.6)
pinned_ratio = np.exp(2 * (-0.6 - E_S) / kt)

print(f"partition sum vs formula, worst error in n: {worst_n:.1e}")
print(f"same, worst error in site ratio: {worst_ratio:.1e}")
print(f"growth temperature: {T_GROW:.0f} K, kT = {kt:.4f} eV")
print(f"electron mass {M_E}, hole mass {M_H} (free-electron masses)")
print(f"gap at growth {GAP} eV, relative permittivity {EPS}")
print(f"E_s above band edge: {E_S} eV")
print(f"N_c at growth: {N_C:.3e} cm^-3")
print(f"N_v at growth: {N_V:.3e} cm^-3")
print(f"n_i at growth: {n_i:.3e} cm^-3")
print(f"saturation n_s: {n_s:.3e} cm^-3 = {n_s*1e-24:.3e} A^-3")
print(f"holes at saturation p_s: {p_s:.2e} cm^-3")
for t, n in zip(doping, carriers):
    r = (n / n_s)**2
    print(f"N {t:.0e}: n {n:.3e} cm^-3, acceptor share {r/(1+r):.4f}")
print(f"first-order n at N=1e20: {n_s*(1-(n_s-p_s)/doping[-1]):.3e} cm^-3")
print(f"cation site density: {site_density:.2e} cm^-3")
print(f"N=1e20 as fraction of sites: {doping[-1]/site_density:.4f}")
print(f"n_s factor for 10x diatomic pressure: {pressure_factor:.3f}")
print(f"  e.g. 1e-6 to 1e-5 Torr; mu_a shift {mu_atom_change*kt:.4f} eV")
print("NEGLECTED EFFECTS AT GROWTH")
print(f"n_s, Fermi statistics, one valley: {n_s_fd:.3e} cm^-3")
print(f"n_s, also nonparabolic + L + X: {n_s_all:.3e} cm^-3")
print(f"n at N=1e20, all valleys: {n_all_top:.3e} cm^-3")
print(f"ratio exponent in n, one valley: {exponent(gamma_only):.2f}")
print(f"ratio exponent in n, all valleys: {exponent(all_valleys):.2f}")
print(f"pair binding estimate: {pair_energy:.3f} eV at {bond:.4f} nm")
print(f"share of dopants in pairs, N=1e20: {pair_share:.3f}")
print(f"n with pairs, N=1e20: {n_pair:.3e} cm^-3")
print(f"screening by carriers: {len_car:.2f} nm, lowers {low_car:.4f} eV")
print(f"  n_s factor: {np.exp(low_car/kt):.2f}")
print(f"with mobile dopants: {len_all:.2f} nm, lowers {low_all:.4f} eV")
print(f"  n_s factor (beyond linear theory): {np.exp(low_all/kt):.2f}")
print(f"site ratio, surface pinned 0.6 eV below edge: {pinned_ratio:.1e}")
print(f"CONTACT AT {T_USE:.0f} K, barrier {BARRIER} eV, kT {kt_use:.4f} eV")
print(f"net doping frozen in from N=1e20: {net:.3e} cm^-3")
print(f"depletion width, saturated: {w_sat:.2f} nm")
print(f"depletion width, all donors: {w_full:.2f} nm")
print(f"E00, saturated: {e00_sat:.4f} eV")
print(f"E00, all donors: {e00_full:.4f} eV")
print(f"barrier/E00, saturated: {BARRIER/e00_sat:.1f}")
print(f"barrier/E00, all donors: {BARRIER/e00_full:.1f}")
print(f"Fermi level above band edge: {mu_use:.3f} eV")
print(f"width with that added bending: {w_sat*np.sqrt(1+mu_use/BARRIER):.2f} nm")
print(f"peak field without added bending: {field*10:.2f} MV/cm")
print(f"image-force lowering without added bending: {image:.3f} eV")
print("no test failed")
```

Printed output:

```
partition sum vs formula, worst error in n: 5.9e-04
same, worst error in site ratio: 2.6e-04
growth temperature: 850 K, kT = 0.0732 eV
electron mass 0.067, hole mass 0.5 (free-electron masses)
gap at growth 1.15 eV, relative permittivity 12.9
E_s above band edge: 0.05 eV
N_c at growth: 2.076e+18 cm^-3
N_v at growth: 4.231e+19 cm^-3
n_i at growth: 3.652e+15 cm^-3
saturation n_s: 4.108e+18 cm^-3 = 4.108e-06 A^-3
holes at saturation p_s: 3.25e+12 cm^-3
N 1e+17: n 1.000e+17 cm^-3, acceptor share 0.0006
N 1e+18: n 9.070e+17 cm^-3, acceptor share 0.0465
N 1e+19: n 3.011e+18 cm^-3, acceptor share 0.3495
N 1e+20: n 3.948e+18 cm^-3, acceptor share 0.4803
first-order n at N=1e20: 3.939e+18 cm^-3
cation site density: 2.22e+22 cm^-3
N=1e20 as fraction of sites: 0.0045
n_s factor for 10x diatomic pressure: 3.162
  e.g. 1e-6 to 1e-5 Torr; mu_a shift 0.0843 eV
NEGLECTED EFFECTS AT GROWTH
n_s, Fermi statistics, one valley: 2.640e+18 cm^-3
n_s, also nonparabolic + L + X: 5.326e+18 cm^-3
n at N=1e20, all valleys: 5.105e+18 cm^-3
ratio exponent in n, one valley: 2.87
ratio exponent in n, all valleys: 2.42
pair binding estimate: 0.456 eV at 0.2447 nm
share of dopants in pairs, N=1e20: 0.628
n with pairs, N=1e20: 3.716e+18 cm^-3
screening by carriers: 3.57 nm, lowers 0.0157 eV
  n_s factor: 1.24
with mobile dopants: 0.71 nm, lowers 0.0788 eV
  n_s factor (beyond linear theory): 2.93
site ratio, surface pinned 0.6 eV below edge: 2.0e-08
CONTACT AT 300 K, barrier 0.8 eV, kT 0.0259 eV
net doping frozen in from N=1e20: 3.948e+18 cm^-3
depletion width, saturated: 17.00 nm
depletion width, all donors: 3.38 nm
E00, saturated: 0.0397 eV
E00, all donors: 0.1997 eV
barrier/E00, saturated: 20.2
barrier/E00, all donors: 4.0
Fermi level above band edge: 0.132 eV
width with that added bending: 18.34 nm
peak field without added bending: 0.94 MV/cm
image-force lowering without added bending: 0.103 eV
no test failed
```
